# Why vacuum polarization dominates the Lamb shift in muonic hydrogen: a numerical check

```python
# Result under test: the one-loop vacuum-polarization (Uehling) splitting
#   E(2S)-E(2P) = -(alpha/3pi) (Z alpha)^2 m_r F(kappa),
#   kappa = m_e/(Z alpha m_r) = Bohr radius / reduced electron Compton length,
# and its size relative to the lepton self-energy in H and muonic H (Z = 1).
# Atomic units of each atom: length a = 1/(alpha m_r), energy alpha^2 m_r.
# m_r: reduced mass; m_l: mass of the orbiting lepton; VP: vacuum polarization.
import numpy as np
from mpmath import mp
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.special import roots_laguerre, eval_genlaguerre, gamma

alpha = sc.fine_structure
m_e, m_mu, m_p = sc.m_e, sc.physical_constants['muon mass'][0], sc.m_p
r_p = sc.physical_constants['proton rms charge radius'][0]
strength = 2 * alpha / (3 * np.pi)


def F(kappa):
    """Derived splitting function, integrated with u = cosh t."""
    def integrand(t):
        u = np.cosh(t)
        return ((1 + 0.5 / u**2) * np.sinh(t)**2
                * 4 * kappa**2 / (1 + 2 * kappa * u)**4)
    return quad(integrand, 0, 40, limit=400, epsabs=1e-14, epsrel=1e-10)[0]


def spectral_weight(u):
    return (1 + 0.5 / u**2) * np.sqrt(u**2 - 1) / u**2


def chi(r, kappa):
    """Uehling potential = -strength * chi(r) / r, r in Bohr radii."""
    t = np.arange(0, 30.001, 0.05)
    weight = 0.05 * np.tanh(t)**2 * (1 + 0.5 / np.cosh(t)**2)
    return np.exp(-2 * kappa * np.outer(r, np.cosh(t))) @ weight


def density_2s(r):
    return 0.5 * r**2 * (1 - r / 2)**2 * np.exp(-r)


def density_2p(r):
    return r**4 * np.exp(-r) / 24


# Spectral form of the loop against its Feynman-parameter integral
for q in (0.3, 3.0, 30.0):          # momentum in units of m_e
    feynman = 2 * alpha / np.pi * quad(
        lambda x: x * (1 - x) * np.log(1 + q * q * x * (1 - x)), 0, 1)[0]
    spectral = strength * quad(
        lambda u: spectral_weight(u) * q * q / (q * q + 4 * u * u),
        1, np.inf, limit=400)[0]
    assert abs(spectral / feynman - 1) < 1e-6


def splitting_by_quadrature(kappa):
    """E(2P)-E(2S) from the potential and the orbitals, atomic units."""
    x = np.linspace(-16, 5, 2101)
    r = np.exp(x)
    f = (density_2s(r) - density_2p(r)) * chi(r, kappa)
    return strength * trapezoid(f, x)   # dr/r = dx


def level_n2(l, kappa, coupling):
    """n=2 level of Coulomb + Uehling Hamiltonian, Coulomb Sturmian basis."""
    x, wt = roots_laguerre(150)
    k = np.arange(25)
    norm = np.sqrt(gamma(k + 2 * l + 2) / gamma(k + 1))
    P = eval_genlaguerre(k[:, None], 2 * l + 1, x[None, :])
    P = P * x**(l + 0.5) / norm[:, None]
    S = (P * (wt * x)) @ P.T
    V = -coupling * (P * (wt * chi(x, kappa))) @ P.T
    H = np.diag((k + l + 1) / 2 - 1) - S / 8 + V
    return eigh(H, S, eigvals_only=True)[1 - l]


# Limits, bounds and monotonic fall of F
grid = [F(k) for k in np.logspace(-3, 3, 25)]
assert all(b < a for a, b in zip(grid, grid[1:]))
for k, value in zip(np.logspace(-3, 3, 25), grid):
    assert value < 1 / 6 and value < 1 / (10 * k**2)
assert abs(6 * F(1e-4) - 1) < 1e-3
assert abs(10 * 1e4**2 * F(1e4) - 1) < 1e-3


# Squared momentum matrix elements from 2S to the exact hydrogen p states
def p2_bound(n):
    """To the bound state n >= 3."""
    return (8 / n**3 * (1 - 1 / n**2) / (0.25 - 1 / n**2)**4
            * ((n - 2) / (n + 2))**(2 * n))


def p2_continuum(k):
    """Per unit wave number k of the continuum p wave."""
    return (8 * k * (k**2 + 1) * np.exp(-4 * np.arctan(2 * k) / k)
            / (-np.expm1(-2 * np.pi / k) * (k**2 + 0.25)**4))


def gradient_2s(r):
    """r times the radial derivative of the 2S orbital."""
    return r * (-1 + r / 4) * np.exp(-r / 2) / np.sqrt(2)


def p2_bound_direct(n):
    def orbital(r):
        return (r**2 * np.exp(-r / n)
                * eval_genlaguerre(n - 2, 3, 2 * r / n))
    norm = quad(lambda r: orbital(r)**2, 0, 60 * n, limit=400)[0]
    overlap = quad(lambda r: orbital(r) * gradient_2s(r), 0, 80,
                   limit=400)[0]
    return overlap**2 / norm


def p2_continuum_direct(k):
    def integrand(r):
        wave = float(mp.re(mp.coulombf(1, -1 / k, k * r)))
        return wave * gradient_2s(r)
    overlap = quad(integrand, 0, 50, limit=200, epsabs=1e-8, epsrel=1e-7)[0]
    return 2 / np.pi * overlap**2


assert p2_bound_direct(2) < 1e-12       # degenerate 2P does not contribute
for n in (3, 4, 7):
    assert abs(p2_bound_direct(n) / p2_bound(n) - 1) < 1e-6
for k in (0.5, 2.0):
    assert abs(p2_continuum_direct(k) / p2_continuum(k) - 1) < 1e-4


def bethe_spectrum(n_max, step):
    """Excitation energies from 2S and weights |<p>|^2, all p states."""
    n = np.arange(3, n_max + 1, dtype=float)
    k = np.exp(np.arange(-12, 18.4, step))
    gap = np.concatenate([0.125 - 0.5 / n**2, 0.125 + 0.5 * k**2])
    return gap, np.concatenate([p2_bound(n), p2_continuum(k) * k * step])


def mean_log(gap, p2):
    w = p2 * gap
    return np.sum(w * np.log(gap)) / np.sum(w)


gap, p2 = bethe_spectrum(2000, 0.02)
sum_rule = np.sum(p2 * gap)
assert abs(sum_rule / 0.25 - 1) < 1e-5     # 2 pi |psi(0)|^2 = 1/4
assert abs(np.sum(p2) / 0.25 - 1) < 1e-5   # <p^2> = 1/4 in 2S
log_gap = mean_log(gap, p2)
assert abs(log_gap - mean_log(*bethe_spectrum(4000, 0.013))) < 5e-3

# Direct photon-energy integral up to m_e against the logarithm; they
# differ by excitations above the cutoff, a relative effect of order alpha
cutoff = 1 / alpha**2
y = np.linspace(np.log(1e-8), np.log(cutoff), 801)
k_photon = np.exp(y)
inner = (1 / (gap[None, :] + k_photon[:, None])) @ (p2 * gap)
L_direct = trapezoid(inner * k_photon, y) / sum_rule
L_log = np.log(cutoff) - log_gap
assert abs(L_direct / L_log - 1) < 0.01


def analyse(m_l):
    m_r = m_l * m_p / (m_l + m_p)
    a = sc.hbar / (alpha * m_r * sc.c)
    d = dict(m_r=m_r, a=a, kappa=m_e / (alpha * m_r))
    d['scale'] = alpha**2 * m_r * sc.c**2          # joule
    d['F'] = F(d['kappa'])
    d['L'] = np.log(m_l / (alpha**2 * m_r)) - log_gap
    d['vp'] = -alpha / (3 * np.pi) * d['F']
    d['se'] = alpha**3 * (m_r / m_l)**2 * d['L'] / (6 * np.pi)
    d['size'] = (r_p / a)**2 / 12
    d['sum'] = d['vp'] + d['se'] + d['size']
    d['inside'] = quad(density_2s, 0, 1 / d['kappa'], epsabs=1e-16)[0]
    # first-order formula against quadrature over the orbitals
    assert abs(-splitting_by_quadrature(d['kappa']) / d['vp'] - 1) < 1e-4
    # finite-size formula against a uniformly charged sphere
    R = np.sqrt(5 / 3) * r_p / a
    sphere = R * quad(lambda s: (density_2s(R * s) - density_2p(R * s))
                      * (1 / s - 1.5 + s * s / 2) / R, 0, 1, epsabs=0)[0]
    assert abs(sphere / d['size'] - 1) < 0.01
    # ratio law against the separately computed energies
    ratio = 2 * d['kappa']**2 * d['F'] * (m_l / m_e)**2 / d['L']
    assert abs(ratio / (-d['vp'] / d['se']) - 1) < 1e-9
    return d


H, M = analyse(m_e), analyse(m_mu)
MHz = H['scale'] / sc.h / 1e6
meV = M['scale'] / sc.e * 1e3

# Is first order enough in muonic hydrogen? The diagonalization overstates
# the shift beyond first order by about a quarter (0.04 meV); the converged
# splitting is -205.16 meV, within 0.1 percent of the first-order value.
assert abs(level_n2(0, M['kappa'], 0.0) + 0.125) < 1e-10
full = (level_n2(0, M['kappa'], strength)
        - level_n2(1, M['kappa'], strength))
assert abs(full / M['vp'] - 1) < 3e-3

# Counterfactual: loop particle as heavy as the muon
kappa_cf = m_mu / (alpha * M['m_r'])
F_cf = F(kappa_cf)
vp_cf = -alpha / (3 * np.pi) * F_cf
contact = -alpha / (30 * np.pi * M['kappa']**2)

assert 0.01 < abs(H['vp'] / H['sum']) < 0.05
assert abs(M['vp']) > 20 * (M['se'] + M['size'])
assert 0.01 < abs(vp_cf / M['se']) < 0.05
assert 0.5 < (M['se'] / H['se']) < 1.5

print(f"1/alpha = {1/alpha:.4f}")
print(f"muon/electron mass ratio = {m_mu/m_e:.3f}")
print(f"reduced electron Compton length = "
      f"{sc.hbar/(m_e*sc.c)*1e15:.2f} fm")
print(f"proton rms charge radius = {r_p*1e15:.4f} fm")
print(f"log-mean excitation energy from 2S = "
      f"{np.exp(log_gap):.3f} alpha^2 m_r")
print(f"sum rule, explicit sum (expected 0.25) = {sum_rule:.5f}")
print(f"L in H: log form {L_log:.3f}, direct integral {L_direct:.3f}"
      " (infinite nuclear mass)")
for name, d, factor, unit in (("H", H, MHz, "MHz"),
                              ("muonic H", M, meV, "meV")):
    print(f"--- {name}; energies are E(2S)-E(2P)")
    print(f"m_r/m_e = {d['m_r']/m_e:.4f}")
    print(f"Bohr radius a = {d['a']*1e15:.2f} fm")
    print(f"kappa = {d['kappa']:.4f}")
    print(f"2S probability inside Compton length = {d['inside']:.3e}")
    print(f"F(kappa) = {d['F']:.5e}")
    print(f"contact value 1/(10 kappa^2) = {0.1/d['kappa']**2:.5e}")
    print(f"energy scale alpha^2 m_r = {factor:.5e} {unit}")
    print(f"VP / energy scale = {d['vp']:.3e}")
    print(f"self-energy / energy scale = {d['se']:.3e}")
    print(f"L = {d['L']:.3f}")
    print(f"VP = {d['vp']*factor:.3f} {unit}")
    print(f"self-energy estimate = {d['se']*factor:.3f} {unit}")
    print(f"proton size = {d['size']*factor:.3f} {unit}")
    print(f"sum of the three = {d['sum']*factor:.2f} {unit}")
    print(f"|VP|/self-energy = {abs(d['vp']/d['se']):.4f}")
    print(f"|VP|/|sum| = {abs(d['vp']/d['sum']):.4f}")
print("--- comparisons")
print(f"F(muonic H)/F(H) = {M['F']/H['F']:.1f}")
print(f"muonic H, contact law VP = {contact*meV:.1f} meV")
print(f"muonic H, F/contact value = {10*M['kappa']**2*M['F']:.4f}")
print(f"muonic H, VP by diagonalization (last digit not converged) = {full*meV:.2f} meV")
print(f"muon-mass loop: kappa = {kappa_cf:.2f}")
print(f"muon-mass loop: VP = {vp_cf*meV:.4f} meV")
print(f"muon-mass loop: |VP|/self-energy = {abs(vp_cf/M['se']):.4f}")
print("tests ok")
```

It prints:

```
1/alpha = 137.0360
muon/electron mass ratio = 206.768
reduced electron Compton length = 386.16 fm
proton rms charge radius = 0.8407 fm
log-mean excitation energy from 2S = 8.320 alpha^2 m_r
sum rule, explicit sum (expected 0.25) = 0.25000
L in H: log form 7.722, direct integral 7.762 (infinite nuclear mass)
--- H; energies are E(2S)-E(2P)
m_r/m_e = 0.9995
Bohr radius a = 52946.54 fm
kappa = 137.1106
2S probability inside Compton length = 6.396e-08
F(kappa) = 5.27203e-06
contact value 1/(10 kappa^2) = 5.31934e-06
energy scale alpha^2 m_r = 6.57610e+09 MHz
VP / energy scale = -4.082e-09
self-energy / energy scale = 1.590e-07
L = 7.722
VP = -26.844 MHz
self-energy estimate = 1045.787 MHz
proton size = 0.138 MHz
sum of the three = 1019.08 MHz
|VP|/self-energy = 0.0257
|VP|/|sum| = 0.0263
--- muonic H; energies are E(2S)-E(2P)
m_r/m_e = 185.8408
Bohr radius a = 284.75 fm
kappa = 0.7374
2S probability inside Compton length = 4.707e-02
F(kappa) = 5.23581e-02
contact value 1/(10 kappa^2) = 1.83913e-01
energy scale alpha^2 m_r = 5.05699e+06 meV
VP / energy scale = -4.054e-05
self-energy / energy scale = 1.304e-07
L = 7.829
VP = -205.007 meV
self-energy estimate = 0.659 meV
proton size = 3.674 meV
sum of the three = -200.67 meV
|VP|/self-energy = 310.9465
|VP|/|sum| = 1.0216
--- comparisons
F(muonic H)/F(H) = 9931.3
muonic H, contact law VP = -720.1 meV
muonic H, F/contact value = 0.2847
muonic H, VP by diagonalization (last digit not converged) = -205.20 meV
muon-mass loop: kappa = 152.47
muon-mass loop: VP = -0.0167 meV
muon-mass loop: |VP|/self-energy = 0.0253
tests ok
```
